# Four-probe correction factor for a slab as thick as the probe spacing: test program

```python
# RESULT UNDER TEST
# Four collinear point tips, spacing s, on a slab of thickness w whose two faces
# are insulating: rho = F * (pi*w/ln 2) * (V/I), with
#   F = ln2 / (ln2 + 2*sum over odd m of K0(m*pi*s/w)),   F near 0.921 at w = s.
# rho: resistivity; I: current through outer tips; V: voltage of inner tips;
# t = w/s; G = 2*pi*s*V/(rho*I), equal to 1 for a half-space.
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.sparse.linalg import spsolve
from scipy.special import k0, zeta

LN2 = np.log(2.0)
EQUAL_TIPS = np.array([-1.5, -0.5, 0.5, 1.5])


def tip_distances(tips):
    """Distances and signs entering V(tip 2) - V(tip 3)."""
    a, b, c, d = tips
    return [(abs(b - a), 1), (abs(d - b), -1), (abs(c - a), -1), (abs(d - c), 1)]


def resistance_images(tips, w, back=1.0, count=200000):
    """V/(I*rho) by explicit images; back=+1 insulator, -1 perfect metal."""
    n = np.arange(1, count + 1)
    weight = np.where(n % 2 == 1, back, 1.0)
    total = 0.0
    for r, sign in tip_distances(tips):
        total += sign * (1 / r + 2 * np.sum(weight / np.sqrt(r**2 + (2*n*w)**2)))
    return total / (2 * np.pi)


def resistance_bessel(tips, w):
    """V/(I*rho) by the Fourier (Bessel) form, any collinear tip positions."""
    m = np.arange(1, 400)
    total = 0.0
    for r, sign in tip_distances(tips):
        total += sign * (-np.log(r) + 2 * np.sum(k0(m * np.pi * r / w)))
    return total / (2 * np.pi * w)


def factor_bessel(t):
    m = np.arange(1, 800, 2)
    return LN2 / (LN2 + 2 * np.sum(k0(m * np.pi / t)))


def factor_finite_volume(cells, metal_back=False):
    """F at w = s from discrete current conservation around one surface source."""
    h = 1.0 / cells
    nr, nz = 5 * cells, cells
    i = np.arange(nr)
    g = 2 * np.pi * (i[:-1] + 1) * h
    diagonal = np.zeros(nr)
    diagonal[:-1] += g
    diagonal[1:] += g
    diagonal[-1] += 4 * np.pi * nr * h      # outer cylinder held at zero volts
    radial = sparse.diags([-g, diagonal, -g], [-1, 0, 1])
    zdiag = 2 * np.ones(nz)
    zdiag[0] = 1
    zdiag[-1] = 3 if metal_back else 1
    axial = sparse.diags([-np.ones(nz-1), zdiag, -np.ones(nz-1)], [-1, 0, 1])
    area = sparse.diags([np.pi * (2 * i + 1) * h], [0])
    matrix = sparse.kron(radial, sparse.eye(nz)) + sparse.kron(area, axial)
    source = np.zeros(nr * nz)
    source[0] = 1.0
    surface = spsolve(matrix.tocsc(), source).reshape(nr, nz)[:, 0]
    near = 0.5 * (surface[cells - 1] + surface[cells])
    far = 0.5 * (surface[2 * cells - 1] + surface[2 * cells])
    return LN2 / (np.pi * 2 * (near - far))


# Explicit images against the Bessel result, thin to thick
for t in (0.2, 0.5, 1.0, 2.0, 5.0):
    f_images = LN2 / (np.pi * t * resistance_images(EQUAL_TIPS, t))
    assert abs(f_images / factor_bessel(t) - 1) < 1e-7
uneven = np.array([-1.6, -0.4, 0.5, 1.3])
assert abs(resistance_images(uneven, 1.0) / resistance_bessel(uneven, 1.0) - 1) < 1e-7

# The image field carries the whole current through a cylinder around the source
orders = np.arange(-2000, 2001)
for radius in (0.4, 1.5):
    flux = quad(lambda z: np.sum(radius**2 / (radius**2 + (z - 2*orders)**2)**1.5),
                0, 1)[0]
    assert abs(flux - 1) < 1e-5

# Fourier integral and the integral definition of K0
for k in (1.0, np.pi):
    fourier = quad(lambda x: 1/np.sqrt(1 + x*x), 0, np.inf, weight='cos', wvar=k)[0]
    definition = quad(lambda u: np.exp(-k * np.cosh(u)), 0, 6)[0]
    assert abs(fourier - definition) < 1e-6 and abs(definition - k0(k)) < 1e-8

# Conservation law solved on grids; second-order error removed by extrapolation
F = factor_bessel(1.0)
coarse, fine = factor_finite_volume(30), factor_finite_volume(60)
F_grid = (4 * fine - coarse) / 3
assert abs(F_grid - F) < 1e-3
F_metal = LN2 / (np.pi * resistance_images(EQUAL_TIPS, 1.0, back=-1.0))
F_metal_grid = (4*factor_finite_volume(60, True) - factor_finite_volume(30, True)) / 3
assert abs(F_metal_grid / F_metal - 1) < 3e-3

# Thin and thick limits
assert abs(resistance_images(EQUAL_TIPS, 0.2) * np.pi * 0.2 / LN2 - 1) < 1e-6
G_thick = 2 * np.pi * resistance_images(EQUAL_TIPS, 10.0)
assert abs((G_thick - 1) / (0.75 * zeta(3) / 10**3) - 1) < 0.02

# Ten-term hand sum with rigorous tail bounds
N = 10
n = np.arange(1, N + 1)
terms = 1 / np.sqrt(1 + 4*n**2) - 1 / np.sqrt(4 + 4*n**2)
partial = np.cumsum(terms)
tail_low = 3/16 * (1 - (N + 1) / np.sqrt((N + 1)**2 + 1))
tail_high = 3 / (32 * (N + 0.5)**2)
F_high = 2 * LN2 / (1 + 4 * (partial[-1] + tail_low))
F_low = 2 * LN2 / (1 + 4 * (partial[-1] + tail_high))
F_images = LN2 / (np.pi * resistance_images(EQUAL_TIPS, 1.0))
assert F_low < F_images < F_high
assert abs(F_images - 0.921) < 1e-3

print("Image series at w = s: n, term, partial sum")
for order, term, running in zip(n, terms, partial):
    print(f"{order:2d}  {term:.6f}  {running:.6f}")
print(f"tail bounds after 10 terms: {tail_low:.6f} to {tail_high:.6f}")
print(f"F bounds from 10 terms: {F_low:.5f} to {F_high:.5f}")
print(f"K0(pi) = {k0(np.pi):.6f}, K0(3 pi) = {k0(3*np.pi):.3e}")
print(f"ln 2 = {LN2:.6f}, G = {2*LN2/F:.5f}")
print(f"F, Bessel sum = {F:.6f}")
print(f"F, 200000 images = {F_images:.6f}")
print(f"F, finite volume = {F_grid:.5f}")
print(f"F, metal back face = {F_metal:.4f} (grid {F_metal_grid:.4f})")
for t in (0.25, 0.5, 2.0, 4.0):
    print(f"F at w/s = {t:.2f}: {factor_bessel(t):.5f}")

# Worked example: lengths in cm, resistivity in ohm cm
s = w = 0.05
current, voltage = 1e-3, 4.6e-3
mobility = 1300.0
q = constants.e
temperature = 300.0
ratio = voltage / current
rho_thin = np.pi * w / LN2 * ratio
rho_half_space = 2 * np.pi * s * ratio
rho = F * rho_thin
density_thin = 1 / (q * mobility * rho_thin)
density = 1 / (q * mobility * rho)
predicted = current * rho * resistance_images(EQUAL_TIPS * s, w)
assert abs(predicted / voltage - 1) < 1e-6
print(f"w = s = {w*1e4:.0f} um, I = {current*1e3:.1f} mA, V = {voltage*1e3:.1f} mV")
print(f"V/I = {ratio:.3f} ohm")
print(f"thin-film resistivity = {rho_thin:.4f} ohm cm")
print(f"half-space resistivity = {rho_half_space:.4f} ohm cm")
print(f"corrected resistivity = {rho:.4f} ohm cm = {rho*0.01:.6f} ohm m")
print(f"thin-film formula too high by {100*(1/F-1):.2f} %")
print(f"mobility input = {mobility:.0f} cm2/Vs")
print(f"electron density, corrected = {density:.3e} cm^-3")
print(f"electron density, thin-film = {density_thin:.3e} cm^-3")

# Sizes of neglected effects; material inputs are rough typical values
tip = 25e-4
G = 2 * LN2 / F
disc = 2 * s * ((np.arcsin(tip/s) - np.arcsin(tip/(2*s))) / tip - 1/(2*s))
tip_change = 2 * disc / G       # current tips, and voltage tips by reciprocity
shift = 10e-4
reference = resistance_bessel(EQUAL_TIPS * s, w)
inner = resistance_bessel(EQUAL_TIPS * s + np.array([0, -shift, 0, 0]), w)
outer = resistance_bessel(EQUAL_TIPS * s + np.array([-shift, 0, 0, 0]), w)
thickness_change = 1.01 * factor_bessel(1.01) / F - 1


def rim_potential(point, plus, minus, rim):
    """Two-dimensional potential of a source pair inside an insulated circle."""
    value = 0.0
    for place, sign in ((plus, 1), (minus, -1)):
        value -= sign * (np.log(abs(point-place)) + np.log(abs(point-rim**2/place)))
    return value


direction = np.exp(0.7j)
step = 1e-4
rim_slope = (rim_potential((3 + step)*direction, -1.5, 1.5, 3.0)
             - rim_potential((3 - step)*direction, -1.5, 1.5, 3.0)) / (2 * step)
assert abs(rim_slope) < 1e-6
wafer_radius = 5.0
rim = wafer_radius / s
bounded = (rim_potential(-0.5, -1.5, 1.5, rim) - rim_potential(0.5, -1.5, 1.5, rim))
rim_change = (bounded - 2 * LN2) / (2 * LN2 / F)

heat_conductivity = 1.5         # W/(cm K)
heating = current**2 * rho / (4 * tip) / (4 * heat_conductivity * tip)
drift = 2.4 / temperature       # lattice mobility falling roughly as T^-2.4
permittivity = 11.7 * constants.epsilon_0 / 100
bending = 0.5
depletion = np.sqrt(2 * permittivity * bending / (q * density))
band_density, donor_depth = 2.8e19, 0.045
thermal = constants.k * temperature / q
neutral = 2 * density / band_density * np.exp(donor_depth / thermal)
tip_field = current * rho / (np.pi * tip**2)
saturation = 1e7
hole_diffusion, hole_share = 12.0, 0.01
holes = hole_share * current / (2 * np.pi * q * hole_diffusion * s)

print(f"tip radius {tip*1e4:.0f} um: half-space disc correction / slab V: {100*tip_change:.3f} %")
print(f"inner tip {shift*1e4:.0f} um outward: V {100*(inner/reference-1):+.2f} %")
print(f"outer tip {shift*1e4:.0f} um outward: V {100*(outer/reference-1):+.2f} %")
print(f"w input 1 % high: resistivity {100*thickness_change:+.2f} %")
print(f"rim at {wafer_radius*10:.0f} mm: V {100*rim_change:+.4f} %")
print(f"drift near {temperature:.0f} K: {100*drift:.2f} %/K (mobility T^-2.4)")
print(f"Joule heat only, all put at a flat full-radius tip, k = {heat_conductivity:.1f} W/(cm K): {heating*1e3:.2f} mK")
print(f"depletion at {bending:.1f} V bending: {depletion*1e4:.3f} um per face")
print(f"two depleted faces / thickness: {200*depletion/w:.3f} %")
print(f"donor depth {donor_depth*1e3:.0f} meV, Nc = {band_density:.1e} cm^-3")
print(f"neutral donors in twofold ground level/ionized donors: {100*neutral:.3f} %; n/Nc = {density/band_density:.2e}")
print(f"mean field under a flat full-radius tip: {tip_field:.1f} V/cm")
print(f"drift speed at that field / {saturation:.0e} cm/s: {100*mobility*tip_field/saturation:.2f} %")
print(f"hole current share {100*hole_share:.0f} %, Dp = {hole_diffusion:.0f} cm2/s")
print(f"injected holes/electrons at distance s, half-space without recombination: {100*holes/density:.2f} %")
print("every check passed")
```

It prints:

```
Image series at w = s: n, term, partial sum
 1  0.093660  0.093660
 2  0.018929  0.112589
 3  0.006285  0.118874
 4  0.002767  0.121641
 5  0.001446  0.123087
 6  0.000846  0.123933
 7  0.000536  0.124469
 8  0.000361  0.124830
 9  0.000254  0.125084
10  0.000186  0.125270
tail bounds after 10 terms: 0.000770 to 0.000850
F bounds from 10 terms: 0.92144 to 0.92164
K0(pi) = 0.029509, K0(3 pi) = 3.253e-05
ln 2 = 0.693147, G = 1.50446
F, Bessel sum = 0.921457
F, 200000 images = 0.921457
F, finite volume = 0.92146
F, metal back face = 2.0288 (grid 2.0288)
F at w/s = 0.25: 1.00000
F at w/s = 0.50: 0.99736
F at w/s = 2.00: 0.63366
F at w/s = 4.00: 0.34199
w = s = 500 um, I = 1.0 mA, V = 4.6 mV
V/I = 4.600 ohm
thin-film resistivity = 1.0424 ohm cm
half-space resistivity = 1.4451 ohm cm
corrected resistivity = 0.9606 ohm cm = 0.009606 ohm m
thin-film formula too high by 8.52 %
mobility input = 1300 cm2/Vs
electron density, corrected = 4.998e+15 cm^-3
electron density, thin-film = 4.606e+15 cm^-3
tip radius 25 um: half-space disc correction / slab V: 0.097 %
inner tip 10 um outward: V +2.33 %
outer tip 10 um outward: V -0.94 %
w input 1 % high: resistivity +0.71 %
rim at 50 mm: V +0.0199 %
drift near 300 K: 0.80 %/K (mobility T^-2.4)
Joule heat only, all put at a flat full-radius tip, k = 1.5 W/(cm K): 6.40 mK
depletion at 0.5 V bending: 0.360 um per face
two depleted faces / thickness: 0.144 %
donor depth 45 meV, Nc = 2.8e+19 cm^-3
neutral donors in twofold ground level/ionized donors: 0.204 %; n/Nc = 1.79e-04
mean field under a flat full-radius tip: 48.9 V/cm
drift speed at that field / 1e+07 cm/s: 0.64 %
hole current share 1 %, Dp = 12 cm2/s
injected holes/electrons at distance s, half-space without recombination: 0.33 %
every check passed
```
